\section*{Latent-heat power released by an advancing silicon front}

\section*{Question}

I am working on an exercise about directional solidification of silicon. A flat front of area one square metre advances at 1 cm/h. The density is 2330 kg/m$^3$ and the latent heat is 1.8 MJ/kg. I have to find the power released as latent heat.

I multiplied density, latent heat, area and 0.01 m and got about $4.2\times10^{7}$. Is that in watts? Forty megawatts from something that moves a centimetre in an hour cannot be right. I am also unsure about two other points. Liquid silicon is denser than the solid, so which density belongs in the formula? And is the answer the heat that the cooling system has to remove, or is that something else?

\section*{Answer}

Your product is an energy, in joules, and it is released over one hour. Dividing by the length of the hour gives the power. The other two points need a mass balance and a heat balance.

\subsection*{The power}

Let $v$ be the speed of the front relative to the crystal already frozen, $A$ its area, $\rho$ the density of the solid and $L$ the latent heat per kilogram. I assume a pure material that freezes at one temperature, the melting point $T_m$, at a sharp flat front. In a time $dt$ the front adds a slab of solid of thickness $v\,dt$, so the frozen mass grows by
\begin{equation}
dm=\rho A v\,dt .
\end{equation}
At constant pressure, the heat given up by a kilogram that freezes at $T_m$ is the enthalpy difference between melt and solid, $L=h_l-h_s$. The heat released in $dt$ is therefore $L\,dm$, and the power is
\begin{equation}
P=L\frac{dm}{dt}=\rho L A v .
\label{eq:power}
\end{equation}

The speed has to be in metres per second:
\begin{equation}
v=\frac{0.01\ \mathrm{m}}{3600\ \mathrm{s}}=2.778\times10^{-6}\ \mathrm{m/s}.
\end{equation}
The mass frozen per second is then
\begin{equation}
\rho A v=2330\times1\times2.778\times10^{-6}\ \mathrm{kg/s}
=6.472\times10^{-3}\ \mathrm{kg/s},
\end{equation}
and the power is
\begin{equation}
P=(6.472\times10^{-3}\ \mathrm{kg/s})(1.8\times10^{6}\ \mathrm{J/kg})
=1.165\times10^{4}\ \mathrm{W}=11.65\ \mathrm{kW}.
\end{equation}
In your version, 23.30 kg freezes in an hour and releases 41.94 MJ. That is 11.65 kWh in one hour, which is again 11.65 kW.

The data do not justify four figures. If $L$ has been rounded to 1.8 MJ/kg, it may be off by up to 0.05 MJ/kg, which moves the power by up to 0.32 kW. About 12 kW is a fair statement of the result; I keep more digits below so that the arithmetic can be followed.

Counting atoms gives a check on the density and the units. Silicon has eight atoms in a cubic cell of edge 0.54310 nm, which corresponds to a density of 2329 kg/m$^3$. The front freezes $1.387\times10^{23}$ atoms per second, and 1.8 MJ/kg is 0.524 eV per atom. The product is 11.645 kW. This does not check $L$ itself, since the same $L$ enters both routes.

\subsection*{Which density?}

Take a column of constant cross-section whose solid rests on a fixed floor. Let $s$ be the height of the front and $Z$ the height of the free melt surface, with $\rho_h$ the density of solid near the melting point and $\rho_l$ that of the melt. The mass per unit area is conserved:
\begin{equation}
\rho_h s+\rho_l(Z-s)=\text{constant}.
\end{equation}
Differentiate with respect to time, with $ds/dt=v$ and $dZ/dt=w$:
\begin{equation}
\rho_h v+\rho_l(w-v)=0
\quad\Longrightarrow\quad
w=v\left(1-\frac{\rho_h}{\rho_l}\right).
\label{eq:rise}
\end{equation}
Since $\rho_l>\rho_h$, $w$ is positive: silicon expands on freezing and pushes the melt upwards. The front therefore meets the melt at the relative speed $v-w$, not $v$. The first form of Eq.~\eqref{eq:rise} says
\begin{equation}
\rho_l(v-w)=\rho_h v ,
\end{equation}
so the mass rate is the same whether it is counted on the melt side or on the solid side. The mistake to avoid is combining the melt density with the speed $v$. With a rough melt density of 2570 kg/m$^3$ that would give 12.85 kW, which is 10.3\% above the 11.65 kW found with the given density.

There is a smaller point about the solid density. The value 2330 kg/m$^3$ belongs to cold silicon. It gives the right mass if $A$ and $v$ are inferred from the dimensions of the cold ingot. If both are measured in the hot furnace, the hot density is needed. With a rough mean linear expansion of $4\times10^{-6}$ per kelvin between 293 K and 1687 K,
\begin{equation}
\rho_h=\frac{2330\ \mathrm{kg/m^3}}
{\left[1+4\times10^{-6}\,(1687-293)\right]^3}
\approx 2291\ \mathrm{kg/m^3}.
\end{equation}
The power is then 11.46 kW, lower by 1.7\%. With this hot density and $v=1$ cm/h, Eq.~\eqref{eq:rise} gives a rise of the melt surface of 1.08 mm/h. Below I use 2330 kg/m$^3$ throughout.

\subsection*{Where the heat goes}

Let $z$ point from the solid into the melt, and let $G_s$ and $G_l$ be the values of $dT/dz$ just below and just above the front. Both are positive when the melt is hotter than $T_m$ and the solid is colder. Heat then flows downwards, with flux $k_lG_l$ arriving from the melt and $k_sG_s$ leaving through the solid, where $k_l$ and $k_s$ are the thermal conductivities.

Now draw a thin layer around the front and let it move with the front. Mass enters from the melt at the rate $\rho v$ per unit area, carrying enthalpy $h_l$ per kilogram, and leaves into the solid with $h_s$. A layer of vanishing thickness stores no heat, so what enters must leave. The kinetic energy of this slow flow is neglected:
\begin{equation}
k_lG_l+\rho v h_l=k_sG_s+\rho v h_s .
\end{equation}
Moving the enthalpies to one side and using $h_l-h_s=L$ gives
\begin{equation}
k_sG_s=k_lG_l+\rho Lv .
\label{eq:stefan}
\end{equation}
The last term is $P/A$, here 1.165 W/cm$^2$. The solid must carry away this flux and, in addition, whatever arrives from the melt.

Two cases show what this means. First, let the melt be at $T_m$ throughout, so that $G_l=0$. With a rough conductivity of 22 W/(m\,K), or 0.22 W/(cm\,K), for hot solid silicon, the required gradient is
\begin{equation}
G_s=\frac{1.165\ \mathrm{W/cm^2}}{0.22\ \mathrm{W/(cm\,K)}}
=5.30\ \mathrm{K/cm}.
\end{equation}
Second, let the hotter melt deliver 0.20 W/cm$^2$ to the front, a value chosen for this example. At the same speed the solid must now carry 1.365 W/cm$^2$, which needs 6.20 K/cm. The latent power has not changed, because $v$ was held fixed.

If instead $G_s$ is held fixed, Eq.~\eqref{eq:stefan} determines the speed:
\begin{equation}
v=\frac{k_sG_s-k_lG_l}{\rho L}.
\end{equation}
Heating the melt more strongly then slows the front. When the two conducted fluxes are equal, the front stands still and releases no latent heat. If more heat arrives than the solid removes, $v$ is negative: the crystal melts and absorbs latent heat.

\subsection*{Is this the load on the cooling system?}

It is only part of it. The solid behind the front also cools as the front moves away. Suppose its temperature profile is linear with a constant gradient $G_s$:
\begin{equation}
T(z,t)=T_m-G_s\,[s(t)-z],
\qquad
\frac{\partial T}{\partial t}=-G_s v .
\end{equation}
A solid of thickness $s$ and heat capacity $c$ per kilogram then releases, per unit area, $\rho c s$ times the cooling rate $G_sv$. For the whole area,
\begin{equation}
P_{\mathrm{cool}}=\rho A v\,c\,G_s s .
\end{equation}
This is a leading-order estimate, since the cooling itself bends the profile slightly. For $s=20$ cm and $G_s=6.20$ K/cm, the temperature difference across the solid is 124 K. With a rough $c=1000$ J/(kg\,K),
\begin{equation}
P_{\mathrm{cool}}=(6.472\times10^{-3}\ \mathrm{kg/s})
(1000\ \mathrm{J/(kg\,K)})(124\ \mathrm{K})
\approx 0.80\ \mathrm{kW}.
\end{equation}
That is 6.9\% of the latent power. The heat leaving at the cold end is therefore
\begin{equation}
11.65+2.00+0.80=14.45\ \mathrm{kW},
\end{equation}
where the three terms are latent heat, heat from the melt and cooling of the solid. Heat lost through the side walls is not included.

\subsection*{A test in which the speed is not prescribed}

The balance can be tested by solving heat conduction in a column while imposing only the heat fluxes at its ends. Take a column of height $H=30$ cm, initially all melt, with its bottom at $T_m$ and a linear temperature rise above it. A constant flux $q_{\mathrm{out}}=1.365$ W/cm$^2$ leaves at the bottom and $q_{\mathrm{in}}=0.20$ W/cm$^2$ enters at the top. The calculation uses conservation of enthalpy, with a melt conductivity of 55 W/(m\,K), the same density and heat capacity in both phases, and no melt flow.

For the prediction, assume linear profiles with gradients $G_s=q_{\mathrm{out}}/k_s$ and $G_l=q_{\mathrm{in}}/k_l$. The solid lies on average $G_ss/2$ below $T_m$. Relative to $T_m$, the sensible heat of the melt falls from $\rho cG_lH^2/2$ to $\rho cG_l(H-s)^2/2$ per unit area. The net heat removed in a time $t$ must supply all the changes:
\begin{equation}
(q_{\mathrm{out}}-q_{\mathrm{in}})\,t
=\rho Ls+\frac{\rho cG_s s^2}{2}
+\rho cG_l\left(Hs-\frac{s^2}{2}\right).
\end{equation}

After 5, 10 and 20 h the computed frozen thickness is 4.93, 9.78 and 19.30 cm. The prediction gives 4.93, 9.79 and 19.28 cm, with a largest deviation of 0.09\% relative to the computed value. Keeping the latent term alone would give 5.00, 10.00 and 20.00 cm. The front falls behind 1 cm/h because part of the heat removed comes from cooling material rather than from freezing it. In this model, holding the speed constant would require the bottom flux to rise as the solid thickens. The remaining values are in the numerical output below.

\subsection*{Compared with a real furnace}

An area of about a square metre and a speed of about 1 cm/h are of the rough size used for directionally solidified silicon ingots, a Bridgman-type process. A real front need not be flat or steady. If a curved front keeps its shape while moving along the axis, every point of its projection onto the cross-section gains the same height $v\,dt$. The frozen volume is still $Av\,dt$, with $A$ the projected area, so $P$ is unchanged. A varying speed does matter: $P$ is proportional to $v$, and a front that is 20\% faster for a while releases 20\% more latent power during that time. Side losses alter the heat load and the shape of the front, but not $P$ at a given frozen mass rate.

In a floating zone there are two fronts. If the molten zone keeps a constant mass, the feed rod melts at the same mass rate as the crystal freezes. The latent heat absorbed at one front then equals that released at the other, and the net latent power of the zone is zero. Equation~\eqref{eq:power} still gives the heat released locally at the freezing front, and Eq.~\eqref{eq:stefan} still sets the gradient needed there.

The picture of a single releasing surface fails when freezing is spread over a layer of mixed solid and melt, as can happen in a strongly alloyed melt. The latent heat is then released throughout that layer, and the total rate follows from the mass that freezes per second. The speed of the leading edge is enough to find this mass only if the layer keeps its width and its internal distribution of solid as it moves. If the layer widens, less mass freezes per second than the leading edge suggests.

\section*{Computed results}
\begin{verbatim}
Solid density: 2330 kg/m^3
Latent heat: 1.80 MJ/kg
Front area: 1.00 m^2
Front speed: 1.00 cm/h
Front speed: 2.7778 um/s
Mass frozen per hour: 23.30 kg/h
Mass frozen per second: 6.4722 g/s
Latent heat per hour: 41.94 MJ
Latent heat per hour: 11.650 kWh
LATENT POWER: 11.650 kW
Latent heat flux: 1.165 W/cm^2
Lattice parameter: 0.54310 nm
Density from lattice: 2329.0 kg/m^3
Latent heat per atom: 0.524 eV
Atoms frozen per second: 1.387e+23 1/s
Power from atom count: 11.645 kW
Rough properties and chosen operating values:
Conductivity of hot solid: 22 W/(m K)
Conductivity of melt: 55 W/(m K)
Heat capacity: 1000 J/(kg K)
Melt density: 2570 kg/m^3
Mean linear expansion: 4.0 1e-6/K
Melting point: 1687 K
Room temperature: 293 K
Heat flux from melt: 0.20 W/cm^2
Solid behind front: 20 cm
Column calculation (front speed not imposed):
Column height: 30 cm
Flux out at bottom: 1.365 W/cm^2
Frozen after 5 h: computed 4.93 cm, predicted 4.93 cm, latent only 5.00 cm
Frozen after 10 h: computed 9.78 cm, predicted 9.79 cm, latent only 10.00 cm
Frozen after 20 h: computed 19.30 cm, predicted 19.28 cm, latent only 20.00 cm
Largest error of prediction: 0.09 %
Sizes of neglected effects:
Solid gradient, latent only: 5.30 K/cm
Solid gradient with melt heat: 6.20 K/cm
Heat from melt: 2.00 kW
Cooling of solid: 0.80 kW
Cooling / latent power: 6.9 %
Total heat out at cold end: 14.45 kW
Hot solid density: 2291 kg/m^3
Power if A, v measured hot: 11.46 kW
Change for hot density: -1.7 %
Power with melt density (wrong): 12.85 kW
Error vs given density: 10.3 %
Rise of melt surface: 1.08 mm/h
Rounding of L by 0.05 MJ/kg: 0.32 kW
\end{verbatim}
